# The Rashba coefficient of conduction electrons from the Kane model: verification in Python

```python
# Result under test: in the eight-band Kane model a slowly varying potential
# energy V gives the conduction doublet the spin term
#     H_R = r sigma.(k x grad V),
#     r = (P^2/3) * (1/Eg^2 - 1/(Eg + Delta)^2).
# Eg: gap, Delta: valence spin-orbit splitting, P: Kane momentum parameter
# (energy times length), k: wave vector, sigma: Pauli matrices.
# For an electron of charge -e in a field F, grad V = e F, and the Rashba
# parameter is alpha = e r F. Conduction edge at energy zero. The
# spin-independent free-electron kinetic term and remote bands are left out.
import numpy as np
import sympy as sp
from scipy import constants as const

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
levi = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a, b, c] = 1
    levi[b, a, c] = -1
orbital_L = -1j * levi                     # (L_k)_ij = -i epsilon_kij
L_dot_sigma = sum(np.kron(orbital_L[i], sigma[i]) for i in range(3))
couple = [np.kron(np.eye(3)[i:i + 1], np.eye(2)) for i in range(3)]


def rashba(gap, delta, P):
    return P**2 / 3 * (1 / gap**2 - 1 / (gap + delta)**2)


def kane(k, gap, delta, P):
    H = np.zeros((8, 8), dtype=complex)
    T = 1j * P * sum(k[i] * couple[i] for i in range(3))
    H[:2, 2:] = T
    H[2:, :2] = T.conj().T
    H[2:, 2:] = -(gap + delta / 3) * np.eye(6) + delta / 3 * L_dot_sigma
    return H


def conduction_frame(k, gap, delta, P):
    # Conduction eigenvectors rotated so their s-block is positive Hermitian.
    vectors = np.linalg.eigh(kane(k, gap, delta, P))[1][:, -2:]
    left, _, right = np.linalg.svd(vectors[:2])
    return vectors @ (left @ right).conj().T


def connection(k, gap, delta, P):
    step = 1e-3 * gap / P
    centre = conduction_frame(k, gap, delta, P)
    result = []
    for i in range(3):
        shift = step * np.eye(3)[i]
        slope = (conduction_frame(k + shift, gap, delta, P)
                 - conduction_frame(k - shift, gap, delta, P)) / (2 * step)
        result.append(1j * centre.conj().T @ slope)
    return np.array(result)


# Third-order partitioning against exact block diagonalization.
rng = np.random.default_rng(4)


def random_complex(n):
    return rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))


def random_hermitian(n):
    M = random_complex(n)
    return (M + M.conj().T) / 2


size = 3
level_gaps = (1.0, 1.5)
Vc = random_hermitian(size)
Vv = [random_hermitian(size) for _ in level_gaps]
Ts = [random_complex(size) for _ in level_gaps]


def partition_error(scale):
    H = np.zeros((3 * size, 3 * size), dtype=complex)
    H[:size, :size] = scale * Vc
    approx = scale * Vc
    for n, (E, V, T) in enumerate(zip(level_gaps, Vv, Ts)):
        block = slice((n + 1) * size, (n + 2) * size)
        H[block, block] = -E * np.eye(size) + scale * V
        H[:size, block] = scale * T
        H[block, :size] = scale * T.conj().T
        TT = T @ T.conj().T
        approx = approx + scale**2 * TT / E
        approx = approx + scale**3 * (
            T @ V @ T.conj().T - (TT @ Vc + Vc @ TT) / 2) / E**2
    values, vectors = np.linalg.eigh(H)
    left, _, right = np.linalg.svd(vectors[:size, -size:])
    rotation = left @ right
    exact = rotation @ np.diag(values[-size:]) @ rotation.conj().T
    return np.linalg.norm(exact - approx)


error_ratio = partition_error(0.004) / partition_error(0.002)
assert 14 < error_ratio < 18              # fourth-order remainder gives 16

# Projected coupling tensors from numerical spin-orbit eigenvectors.
so_values, so_vectors = np.linalg.eigh(L_dot_sigma)
assert np.allclose(so_values, [-2, -2, 1, 1, 1, 1])
for columns, weight, sign in ((slice(2, 6), 2, -1), (slice(0, 2), 1, 1)):
    vectors = so_vectors[:, columns]
    projector = vectors @ vectors.conj().T
    for i in range(3):
        for j in range(3):
            tensor = couple[i] @ projector @ couple[j].T
            spin = sum(levi[i, j, m] * sigma[m] for m in range(3))
            expected = (weight * (i == j) * np.eye(2) + sign * 1j * spin) / 3
            assert np.allclose(tensor, expected, atol=1e-12)

# Operator identities on arbitrary functions.
x, y = sp.symbols("x y", real=True)
V_sym = sp.Function("V")(x, y)
f_sym = sp.Function("f")(x, y)


def k_op(variable, function):
    return -sp.I * sp.diff(function, variable)


antisymmetric = (k_op(x, V_sym * k_op(y, f_sym))
                 - k_op(y, V_sym * k_op(x, f_sym)))
gradient_form = -sp.I * (sp.diff(V_sym, x) * k_op(y, f_sym)
                         - sp.diff(V_sym, y) * k_op(x, f_sym))
assert sp.simplify(sp.expand((antisymmetric - gradient_form).doit())) == 0
symmetric = (k_op(x, V_sym * k_op(x, f_sym))
             - k_op(x, k_op(x, V_sym * f_sym)) / 2
             - V_sym * k_op(x, k_op(x, f_sym)) / 2)
darwin = sp.diff(V_sym, x, 2) * f_sym / 2
assert sp.simplify(sp.expand((symmetric - darwin).doit())) == 0

# Small spin-orbit limit.
Eg_s, D_s, P_s = sp.symbols("Eg D P", positive=True)
first_order = sp.diff(rashba(Eg_s, D_s, P_s), D_s).subs(D_s, 0)
assert sp.simplify(first_order - 2 * P_s**2 / (3 * Eg_s**3)) == 0
no_so = connection(np.array([0.001, 0.002, -0.001]), 1.0, 0.0, 1.0)
assert np.max(np.abs(no_so)) < 1e-8

# Full eight-band well in dimensionless units.
gap0, delta0, P0 = 1.0, 1.0, 1.0
width, depth, slope0, kx = 40.0, 0.005, 1e-4, 0.01
points, box = 81, 480.0
z = (np.arange(points) - points // 2) * box / points
waves = 2 * np.pi / box * (np.arange(points) - points // 2)
fourier = np.exp(1j * np.outer(z, waves)) / np.sqrt(points)
Kz = (fourier * waves) @ fourier.conj().T
s = z / width
sech2 = 1 / np.cosh(s)**2
U = -depth * sech2 * (1 + 0.5 * np.tanh(s))
U_slope = depth / width * (2 * sech2 * np.tanh(s) * (1 + 0.5 * np.tanh(s))
                           - 0.5 * sech2**2)
W = slope0 * width * np.tanh(s)
W_slope = slope0 * sech2
inverse_mass = P0**2 / 3 * (2 / gap0 + 1 / (gap0 + delta0))
one_band = np.linalg.eigh(inverse_mass * Kz @ Kz + np.diag(U))[1][:, 0]
density = np.abs(one_band)**2
mean_U_slope = density @ U_slope
mean_abs_U_slope = density @ np.abs(U_slope)
mean_W_slope = density @ W_slope
assert abs(mean_U_slope) < 1e-4 * mean_abs_U_slope


def well_splitting(conduction_edge, valence_edge):
    base = kane([kx, 0, 0], gap0, delta0, P0)
    z_part = (kane([0, 0, 1], gap0, delta0, P0)
              - kane([0, 0, 0], gap0, delta0, P0))
    H = np.kron(base, np.eye(points)) + np.kron(z_part, Kz)
    H += np.diag(np.concatenate([np.tile(conduction_edge, 2),
                                 np.tile(valence_edge, 6)]))
    values, vectors = np.linalg.eigh(H)
    lowest = np.flatnonzero(values > -gap0 / 2)[0]
    spinor = vectors[:2 * points, lowest].reshape(2, points)
    spin_y = np.real(np.sum(spinor.conj() * (sigma[1] @ spinor)))
    return values[lowest + 1] - values[lowest], spin_y


split_W, spin_W = well_splitting(U, W)
split_common, _ = well_splitting(U, U)
predicted_W = 2 * rashba(gap0, delta0, P0) * mean_W_slope * kx
local_scale = 2 * rashba(gap0, delta0, P0) * mean_abs_U_slope * kx
# Corrections are of relative order depth/gap, with factors of a few.
assert abs(split_W / predicted_W - 1) < 0.02
assert spin_W > 0.9                       # lower state has spin along +y
assert split_common / local_scale < 0.02

print(f"Partition error ratio on halving: {error_ratio:.2f}")
print("Model well (dimensionless, Eg = Delta = P = 1):")
print(f"  width {width:.0f}, depth scale {depth}, kx {kx}")
print(f"  valence slope at centre {slope0:.1e}")
print(f"  r = {rashba(gap0, delta0, P0):.4f}")
print(f"  mean valence slope {mean_W_slope:.4e}")
print(f"  splitting, eight bands {split_W:.4e}")
print(f"  splitting, formula {predicted_W:.4e}")
print(f"  lower-state sigma_y, conduction part {spin_W:.4f}")
print(f"  common well: mean |slope| {mean_abs_U_slope:.4e}")
print(f"  common well: mean slope/mean |slope| "
      f"{abs(mean_U_slope) / mean_abs_U_slope:.1e}")
print(f"  common well: splitting/local scale "
      f"{split_common / local_scale:.1e}")

# Rough two-figure inputs: gap (eV), spin-orbit splitting (eV), P (eV angstrom).
materials = {"GaAs": (1.5, 0.34, 10.0), "InAs": (0.42, 0.38, 9.2),
             "InSb": (0.24, 0.81, 9.6)}
field_SI = 1e6
field = field_SI * const.angstrom         # V per angstrom
k_sample = 0.005                          # inverse angstrom
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
print(f"Field {field_SI:.1e} V/m; k = {k_sample} 1/angstrom")
for name, (gap, delta, P) in materials.items():
    r = rashba(gap, delta, P)
    k_test = 1e-3 * gap / P * np.array([0.6, -0.5, 0.7])
    A = connection(k_test, gap, delta, P)
    expected = np.array([sum(levi[i, j, m] * sigma[j] * k_test[m]
                             for j in range(3) for m in range(3))
                         for i in range(3)]) * r
    assert np.max(np.abs(A - expected)) < 1e-4 * r * np.linalg.norm(k_test)
    A_z = connection(np.array([k_sample, 0, 0]), gap, delta, P)[2]
    levels = np.linalg.eigvalsh((A_z + A_z.conj().T) / 2)
    finite_k = field * (levels[1] - levels[0]) * 1000
    alpha = r * field * 1000
    small_delta = 2 * P**2 * delta / (3 * gap**3)
    gap_change = 100 * (rashba(1.01 * gap, delta, P) / r - 1)
    print(f"{name}: Eg {gap} eV, Delta {delta} eV, P {P} eV angstrom")
    print(f"  1/Eg^2 = {1 / gap**2:.4f} eV^-2")
    print(f"  1/(Eg+Delta)^2 = {1 / (gap + delta)**2:.4f} eV^-2")
    print(f"  r = {r:.2f} angstrom^2 = {r / bohr**2:.2f} bohr^2")
    print(f"  small-Delta estimate of r: {small_delta:.2f} angstrom^2")
    print(f"  change of r for 1% larger Eg: {gap_change:.2f} %")
    print(f"  alpha = {alpha:.3f} meV angstrom")
    print(f"  splitting, formula: {2 * alpha * k_sample:.5f} meV")
    print(f"  splitting, finite-k Kane: {finite_k:.5f} meV")
print("OK")
```

Printed output:

```
Partition error ratio on halving: 16.27
Model well (dimensionless, Eg = Delta = P = 1):
  width 40, depth scale 0.005, kx 0.01
  valence slope at centre 1.0e-04
  r = 0.2500
  mean valence slope 8.2052e-05
  splitting, eight bands 4.1403e-07
  splitting, formula 4.1026e-07
  lower-state sigma_y, conduction part 0.9994
  common well: mean |slope| 6.8536e-05
  common well: mean slope/mean |slope| 8.8e-15
  common well: splitting/local scale 7.1e-06
Field 1.0e+06 V/m; k = 0.005 1/angstrom
GaAs: Eg 1.5 eV, Delta 0.34 eV, P 10.0 eV angstrom
  1/Eg^2 = 0.4444 eV^-2
  1/(Eg+Delta)^2 = 0.2954 eV^-2
  r = 4.97 angstrom^2 = 17.75 bohr^2
  small-Delta estimate of r: 6.72 angstrom^2
  change of r for 1% larger Eg: -2.68 %
  alpha = 0.497 meV angstrom
  splitting, formula: 0.00497 meV
  splitting, finite-k Kane: 0.00495 meV
InAs: Eg 0.42 eV, Delta 0.38 eV, P 9.2 eV angstrom
  1/Eg^2 = 5.6689 eV^-2
  1/(Eg+Delta)^2 = 1.5625 eV^-2
  r = 115.86 angstrom^2 = 413.73 bohr^2
  small-Delta estimate of r: 289.41 angstrom^2
  change of r for 1% larger Eg: -2.32 %
  alpha = 11.586 meV angstrom
  splitting, formula: 0.11586 meV
  splitting, finite-k Kane: 0.11216 meV
InSb: Eg 0.24 eV, Delta 0.81 eV, P 9.6 eV angstrom
  1/Eg^2 = 17.3611 eV^-2
  1/(Eg+Delta)^2 = 0.9070 eV^-2
  r = 505.47 angstrom^2 = 1805.06 bohr^2
  small-Delta estimate of r: 3600.00 angstrom^2
  change of r for 1% larger Eg: -2.05 %
  alpha = 50.547 meV angstrom
  splitting, formula: 0.50547 meV
  splitting, finite-k Kane: 0.46424 meV
OK
```
